**Force and stress symmetrization and relaxation in free Wyckoff and cell parameters**

For an operation $x\to Wx+w$ that sends atom $k$ to $\pi(k)$, covariant forces $\varphi=-\partial E/\partial x$ transform with $W^{-T}$, contravariant forces with $W$, and the contravariant stress as $S\to WSW^T$. Here $x$ are fractional positions, $A$ has the lattice vectors as columns, and $G=A^TA$ is the metric. The program finds the operations of a model wurtzite crystal by search and asserts the covariant-force and stress laws on a distorted triclinic cell, where it also compares the analytic forces and stress with finite differences of a Cartesian energy. It asserts that forces and stress built from one weighted pair per orbit become the full ones after group averaging, and that the gradient in $(a,c,u)$ taken from the unsymmetrized data agrees with energy differences. Relaxation in three parameters and in all 18 coordinates reaches the same minimum, with three zero and 15 positive Hessian modes. At $u=1/2$, in the fixed cell relaxed for wurtzite, the atomic forces vanish by symmetry while the curvature along the B displacement is negative. This instability belongs to that cell: with $a$ and $c$ relaxed at $u=1/2$, the curvature is positive and the energy lies below that of the relaxed wurtzite structure. An added sixfold orbit with linked in-plane coordinates shows errors of 26% and 40% of the largest force component when $W$ replaces $W^{-T}$ or the atom permutation is omitted.

## Numerical check

```python
"""Symmetrization of forces and stress in fractional coordinates, and
relaxation in the space of free Wyckoff and cell parameters.

Result under test: for an operation x -> W x + w that sends atom k to perm[k],
  covariant force      phi = -dE/dx      : phi[perm[k]] = W^-T phi[k]
  contravariant force  f = G^-1 phi      : f[perm[k]]   = W f[k]
  contravariant stress S, dE = volume/2 * trace(S dG) : S = W S W^T
Group averages of these laws restore the full force and stress, and the
gradient in the free parameters is the projection of the full gradient.
Symbols: A = cell matrix (lattice vectors in columns), G = A^T A = metric,
x = fractional positions (one row per atom), kind = species index.
The energy is a sum of model pair potentials in hartree and bohr.
"""
import itertools
import numpy as np
from scipy import constants, linalg, optimize

WELL, BETA, S0 = 0.1, 0.25, 16.0       # unlike pairs: Morse form in r^2
LIKE, GAMMA = np.array([0.1, 0.2, 0.1]), 0.07   # like pairs: Gaussian
SHIFTS = np.array(list(itertools.product(range(-4, 5), range(-4, 5),
                                         range(-2, 3))))
HEX = np.array([[1, -0.5, 0], [-0.5, 1, 0], [0, 0, 0]])
AXIAL = np.diag([0.0, 0.0, 1.0])
KIND = np.array([0, 0, 1, 1])
rng = np.random.default_rng(7)


def pair_terms(s, same, strength):
    """Pair energy and its derivative with respect to s = r^2."""
    y = np.exp(-BETA * (s - S0))
    gauss = strength * np.exp(-GAMMA * s)
    value = np.where(same, gauss, WELL * (y * y - 2 * y))
    slope = np.where(same, -GAMMA * gauss, 2 * BETA * WELL * (y - y * y))
    return value, slope


def pair_list(n_atoms):
    i, j, m = np.meshgrid(np.arange(n_atoms), np.arange(n_atoms),
                          np.arange(len(SHIFTS)), indexing="ij")
    i, j, n = i.ravel(), j.ravel(), SHIFTS[m.ravel()]
    keep = (i != j) | np.any(n != 0, axis=1)
    return i[keep], j[keep], n[keep]


PAIRS = {4: pair_list(4), 10: pair_list(10)}


def energy_gradients(G, x, kind, pairs=None, weight=1.0):
    """Energy, covariant forces, contravariant stress."""
    i, j, n = PAIRS[len(x)] if pairs is None else pairs
    d = x[j] - x[i] + n
    lowered = d @ G
    s = np.sum(lowered * d, axis=1)
    value, slope = pair_terms(s, kind[i] == kind[j], LIKE[kind[i]])
    slope = slope * weight
    pull = slope[:, None] * lowered
    phi = np.zeros_like(x)
    np.add.at(phi, i, pull)
    np.add.at(phi, j, -pull)
    volume = np.sqrt(np.linalg.det(G))
    S = (d * slope[:, None]).T @ d / volume
    return 0.5 * np.sum(weight * value), phi, S


def cartesian_energy(A, r, kind):
    """The same energy from Cartesian distances, atom pair by atom pair."""
    total, lattice = 0.0, SHIFTS @ A.T
    for i in range(len(r)):
        for j in range(len(r)):
            dist = np.linalg.norm(r[j] - r[i] + lattice, axis=1)
            dist = dist[dist > 1e-9]
            total += 0.5 * np.sum(pair_terms(dist**2, kind[i] == kind[j],
                                             LIKE[kind[i]])[0])
    return total


def five_point(f, h=5e-4):
    return (f(-2 * h) - 8 * f(-h) + 8 * f(h) - f(2 * h)) / (12 * h)


def hex_cell(a, c):
    return np.array([[a, -a / 2, 0], [0, np.sqrt(3) * a / 2, 0], [0, 0, c]])


def wurtzite(u):
    return np.array([[1/3, 2/3, 0], [2/3, 1/3, 0.5],
                     [1/3, 2/3, u], [2/3, 1/3, 0.5 + u]])


def find_operations(G, x, kind):
    """Search all (W, w, perm) that map lattice and atoms onto themselves."""
    mats = np.array(list(itertools.product((-1, 0, 1), repeat=9)))
    mats = mats.reshape(-1, 3, 3).astype(float)
    moved = np.transpose(mats, (0, 2, 1)) @ G @ mats
    good = np.abs(moved - G).max(axis=(1, 2)) < 1e-7 * G.max()
    found = []
    for W in mats[good]:
        for j in np.flatnonzero(kind == kind[0]):
            w = x[j] - W @ x[0]
            diff = (x @ W.T + w)[:, None] - x[None]
            hit = np.abs(diff - np.rint(diff)).max(axis=2) < 1e-6
            hit &= kind[:, None] == kind[None]
            if np.all(hit.any(axis=1)):
                found.append((W, w, hit.argmax(axis=1)))
    return found


def average_force(force, ops, covariant=True, permute=True):
    out = np.zeros_like(force)
    for W, _, perm in ops:
        target = perm if permute else np.arange(len(force))
        out[target] += force @ (np.linalg.inv(W) if covariant else W.T)
    return out / len(ops)


def average_tensor(tensor, ops, covariant=False):
    out = np.zeros((3, 3))
    for W, _, _ in ops:
        M = np.linalg.inv(W).T if covariant else W
        out += M @ tensor @ M.T
    return out / len(ops)


def atom_matrices(ops):
    return [np.kron(np.eye(len(p))[:, np.argsort(p)].T
                    if False else np.eye(len(p))[p].T, W) for W, _, p in ops]


def free_displacements(ops):
    """Solutions of W u[k] = u[perm[k]] for every operation."""
    mats = atom_matrices(ops)
    rows = np.vstack([M - np.eye(len(M)) for M in mats])
    return linalg.null_space(rows, rcond=1e-10)


def wyckoff_count(ops):
    return np.mean([np.sum(p == np.arange(len(p))) * np.trace(W)
                    for W, _, p in ops])


def show(label, values, digits, unit):
    values = np.round(np.atleast_1d(values), digits) + 0.0
    print(label + ":", " ".join(f"{v:.{digits}f}" for v in values), unit)


# ---- starting structure and its operations
a0, c0, u0 = 6.8, 10.8, 0.385
A0, x0 = hex_cell(a0, c0), wurtzite(u0)
G0 = A0.T @ A0
volume0 = np.linalg.det(A0)
ops = find_operations(G0, x0, KIND)
assert len(ops) == 12
for W, _, _ in ops:
    R = A0 @ W @ np.linalg.inv(A0)
    assert np.allclose(R @ R.T, np.eye(3), atol=1e-12)

# ---- derivatives against the Cartesian energy, distorted triclinic crystal
A_t = (np.eye(3) + 0.02 * rng.normal(size=(3, 3))) @ A0
x_t = x0 + 0.01 * rng.normal(size=(4, 3))
G_t = A_t.T @ A_t
E_t, phi_t, S_t = energy_gradients(G_t, x_t, KIND)
F_t = phi_t @ np.linalg.inv(A_t)
sigma_t = A_t @ S_t @ A_t.T
F_num, sigma_num = np.zeros((4, 3)), np.zeros((3, 3))
for k, b in itertools.product(range(4), range(3)):
    unit = np.zeros((4, 3))
    unit[k, b] = 1
    F_num[k, b] = -five_point(
        lambda h: cartesian_energy(A_t, x_t @ A_t.T + h * unit, KIND))
for b, d in itertools.product(range(3), range(3)):
    strain = np.zeros((3, 3))
    strain[b, d] = 1

    def strained(h):
        cell = (np.eye(3) + h * strain) @ A_t
        return cartesian_energy(cell, x_t @ cell.T, KIND)
    sigma_num[b, d] = five_point(strained) / np.linalg.det(A_t)
force_error = np.abs(F_num - F_t).max()
stress_error = np.abs(sigma_num - sigma_t).max()
assert force_error < 1e-7 and stress_error < 1e-8

# ---- transformation laws on the same distorted crystal
law_error = 0.0
for W, w, perm in ops:
    Winv = np.linalg.inv(W)
    x_new, phi_expected = np.zeros((4, 3)), np.zeros((4, 3))
    x_new[perm] = x_t @ W.T + w
    x_new -= np.rint(x_new - x_t)
    phi_expected[perm] = phi_t @ Winv
    E_n, phi_n, S_n = energy_gradients(Winv.T @ G_t @ Winv, x_new, KIND)
    law_error = max(law_error, abs(E_n - E_t),
                    np.abs(phi_n - phi_expected).max(),
                    np.abs(S_n - W @ S_t @ W.T).max())
assert law_error < 1e-9

# ---- projector properties
P = sum(atom_matrices(ops)) / len(ops)
weighted = np.kron(np.eye(4), G0) @ P
noise = rng.normal(size=(4, 3))
assert np.allclose(P @ P, P, atol=1e-12)
assert np.allclose(weighted, weighted.T, atol=1e-10)
assert np.allclose(average_force(noise, ops).ravel(), P.T @ noise.ravel())
assert np.allclose(average_force(noise, ops, covariant=False).ravel(),
                   P @ noise.ravel())
net = average_force(noise, ops).sum(axis=0)
assert np.allclose(net, [0, 0, noise[:, 2].sum()], atol=1e-12)

# ---- one representative per pair orbit, weighted by the orbit size
i, j, n = PAIRS[4]
d = x0[j] - x0[i] + n
near = np.sum(d @ G0 * d, axis=1) < 400.0
i, j, n, d = i[near], j[near], n[near], d[near]


def pair_code(i, j, n):
    m = n.astype(int) + 20
    return (((i * 4 + j) * 41 + m[:, 0]) * 41 + m[:, 1]) * 41 + m[:, 2]


codes = []
for W, _, perm in ops:
    ip, jp = perm[i], perm[j]
    codes.append(pair_code(ip, jp, np.rint(d @ W.T - x0[jp] + x0[ip])))
label = np.min(codes, axis=0)
_, inverse, size = np.unique(label, return_inverse=True, return_counts=True)
is_rep = pair_code(i, j, n) == label
assert is_rep.sum() == len(size)
orbit_weight = np.where(is_rep, size[inverse], 0).astype(float)
E_raw, phi_raw, S_raw = energy_gradients(G0, x0, KIND, (i, j, n),
                                         orbit_weight)
E0, phi0, S0_full = energy_gradients(G0, x0, KIND)
phi_sym, S_sym = average_force(phi_raw, ops), average_tensor(S_raw, ops)
assert np.abs(phi_raw - phi0).max() > 1e-4
assert np.abs(phi_sym - phi0).max() < 1e-9
assert np.abs(S_sym - S0_full).max() < 1e-11 and abs(E_raw - E0) < 1e-9
T_sym = average_tensor(G0 @ S_raw @ G0, ops, covariant=True)
assert np.allclose(T_sym, G0 @ S0_full @ G0, atol=1e-9)
S_wrong = average_tensor(S_raw, ops, covariant=True)
assert np.abs(S_wrong - S0_full).max() > 0.1 * np.abs(S0_full).max()
sigma0 = A0 @ S_sym @ A0.T
sigma_raw = A0 @ S_raw @ A0.T

# ---- numbers of free parameters: linear constraints against traces
U = free_displacements(ops)
n_wyckoff, n_polar = wyckoff_count(ops), np.mean([np.trace(o[0]) for o in ops])
sym_basis = []
for b, e in itertools.combinations_with_replacement(range(3), 2):
    M = np.zeros((3, 3))
    M[b, e] = M[e, b] = 1
    sym_basis.append(M)
constraint = np.array([np.concatenate([(W.T @ M @ W - M).ravel()
                                       for W, _, _ in ops])
                       for M in sym_basis]).T
n_cell = 6 - np.linalg.matrix_rank(constraint, tol=1e-9)
n_cell_trace = np.mean([(np.trace(W)**2 + np.trace(W @ W)) / 2
                        for W, _, _ in ops])
polar_space = linalg.null_space(np.vstack([W - np.eye(3) for W, _, _ in ops]))
assert abs(U.shape[1] - n_wyckoff) < 1e-9 and abs(n_cell - n_cell_trace) < 1e-9
assert abs(polar_space.shape[1] - n_polar) < 1e-9
explicit = np.zeros((12, 2))
explicit[2::3, 0] = 1                     # rigid shift along c
explicit[[8, 11], 1] = 1                  # B atoms along c: parameter u
assert np.allclose(P @ explicit, explicit)
assert U.shape[1] == np.linalg.matrix_rank(explicit) == 2


# ---- gradient in (a, c, u), taken from the unsymmetrized data
def reduced_energy(a, c, u):
    return energy_gradients(a**2 * HEX + c**2 * AXIAL, wurtzite(u), KIND)[0]


grad_raw = np.array([volume0 * a0 * np.sum(S_raw * HEX),
                     volume0 * c0 * S_raw[2, 2], -phi_raw[2:, 2].sum()])
grad_num = np.array([five_point(lambda h: reduced_energy(a0 + h, c0, u0)),
                     five_point(lambda h: reduced_energy(a0, c0 + h, u0)),
                     five_point(lambda h: reduced_energy(a0, c0, u0 + h),
                                5e-5)])
grad_sigma = np.array([volume0 * (sigma0[0, 0] + sigma0[1, 1]) / a0,
                       volume0 * sigma0[2, 2] / c0])
assert np.allclose(grad_raw, grad_num, atol=2e-7)
assert np.allclose(grad_sigma, grad_num[:2], atol=2e-7)


# ---- relaxation with three parameters (third variable is 10 u)
def reduced(v):
    a, c, u = v[0], v[1], v[2] / 10
    G = a**2 * HEX + c**2 * AXIAL
    E, phi, S = energy_gradients(G, wurtzite(u), KIND)
    vol = np.sqrt(np.linalg.det(G))
    return E, np.array([vol * a * np.sum(S * HEX), vol * c * S[2, 2],
                        -phi[2:, 2].sum() / 10])


small = optimize.minimize(reduced, [a0, c0, 10 * u0], jac=True, method="BFGS",
                          options={"gtol": 3e-7})
polished = optimize.root(lambda v: reduced(v)[1], small.x, tol=1e-13)
a1, c1, u1 = polished.x[0], polished.x[1], polished.x[2] / 10
A1, x1 = hex_cell(a1, c1), wurtzite(u1)
G1 = A1.T @ A1
E1, phi1, S1 = energy_gradients(G1, x1, KIND)
left_force = np.abs(phi1 @ np.linalg.inv(A1)).max()
left_stress = np.abs(A1 @ S1 @ A1.T).max()
assert left_force < 1e-9 and left_stress < 1e-10
assert len(find_operations(G1, x1, KIND)) == 12


# ---- all 18 coordinates: 6 metric strains (times 10 bohr), 12 displacements
def full(v, A, x):
    H = sum(t * M for t, M in zip(v[:6] / 10, sym_basis))
    G = A.T @ (np.eye(3) + H) @ A
    Ainv = np.linalg.inv(A)
    E, phi, S = energy_gradients(G, x + v[6:].reshape(4, 3) @ Ainv.T, KIND)
    N = A @ S @ A.T * np.sqrt(np.linalg.det(G)) / 2
    cell_part = [np.sum(N * M) / 10 for M in sym_basis]
    return E, np.concatenate([cell_part, (-phi @ Ainv).ravel()])


start = 0.03 * rng.normal(size=18)
large = optimize.minimize(full, start, args=(A0, x0), jac=True, method="BFGS",
                          options={"gtol": 3e-7, "maxiter": 1000})
H_end = sum(t * M for t, M in zip(large.x[:6] / 10, sym_basis))
G_end = A0.T @ (np.eye(3) + H_end) @ A0
x_end = x0 + large.x[6:].reshape(4, 3) @ np.linalg.inv(A0).T
a_end, c_end = np.sqrt(G_end[0, 0]), np.sqrt(G_end[2, 2])
u_end = x_end[2, 2] - x_end[0, 2]
assert np.abs(large.jac).max() < 1e-6 and abs(large.fun - E1) < 1e-9
assert np.abs(G_end - G1).max() < 2e-3
assert np.abs((x_end - x_end[0]) - (x1 - x1[0])).max() < 1e-4

hessian = np.array([(full(1e-3 * e, A1, x1)[1] - full(-1e-3 * e, A1, x1)[1])
                    / 2e-3 for e in np.eye(18)])
modes = np.linalg.eigvalsh((hessian + hessian.T) / 2)
n_zero, n_positive = np.sum(np.abs(modes) < 1e-6), np.sum(modes > 1e-4)
assert n_zero == 3 and n_positive == 15

# ---- u = 1/2 in the fixed cell relaxed for wurtzite: atomic forces vanish
# by symmetry, curvature along the B displacement is negative
x_half = wurtzite(0.5)
ops_half = find_operations(G1, x_half, KIND)
phi_half = energy_gradients(G1, x_half, KIND)[1]
half_force = np.abs(phi_half @ np.linalg.inv(A1)).max()


def slope_u(h):
    return -energy_gradients(G1, wurtzite(0.5 + h), KIND)[1][2:, 2].sum()


curvature = five_point(slope_u) / c1**2
assert len(ops_half) == 24 and free_displacements(ops_half).shape[1] == 0
assert abs(wyckoff_count(ops_half)) < 1e-9
assert half_force < 1e-10 and curvature < -1e-3

# ---- larger cell with an added orbit (t, -t, z): linked in-plane coordinates
G_d = 10.0**2 * HEX + 16.0**2 * AXIAL
kind_d = np.array([0, 0, 1, 1] + [2] * 6)
t_d, z_d = 0.15, 0.2


def decorated(t, z):
    seed = np.array([t, -t, z])
    points = [seed % 1]
    for W, w, _ in ops:
        p = (W @ seed + w) % 1
        if all(np.abs((p - q + 0.5) % 1 - 0.5).max() > 1e-6 for q in points):
            points.append(p)
    assert len(points) == 6
    return np.vstack([x0, points])


x_d = decorated(t_d, z_d)
ops_d = find_operations(G_d, x_d, kind_d)
phi_d = energy_gradients(G_d, x_d, kind_d)[1]
U_d = free_displacements(ops_d)
assert len(ops_d) == 12 and U_d.shape[1] == 4
assert abs(wyckoff_count(ops_d) - 4) < 1e-9
step = (U_d @ np.array([0.01, -0.02, 0.015, 0.01])).reshape(10, 3)
assert len(find_operations(G_d, x_d + step, kind_d)) == 12
slope_rep = np.array([-6 * phi_d[4] @ [1, -1, 0], -6 * phi_d[4, 2]])
slope_num = np.array([
    five_point(lambda h: energy_gradients(G_d, decorated(t_d + h, z_d),
                                          kind_d)[0], 5e-5),
    five_point(lambda h: energy_gradients(G_d, decorated(t_d, z_d + h),
                                          kind_d)[0], 5e-5)])
assert np.allclose(slope_rep, slope_num, atol=1e-6)
scale = np.abs(phi_d).max()
right = np.abs(average_force(phi_d, ops_d) - phi_d).max() / scale
wrong_rule = np.abs(average_force(phi_d, ops_d, covariant=False)
                    - phi_d).max() / scale
no_perm = np.abs(average_force(phi_d, ops_d, permute=False)
                 - phi_d).max() / scale
assert right < 1e-9 and wrong_rule > 1e-2 and no_perm > 1e-2

# ---- output
bohr = constants.physical_constants["Bohr radius"][0]
hartree = constants.physical_constants["Hartree energy"][0]
to_gpa = hartree / bohr**3 / 1e9
print(f"Unlike pairs: depth {WELL} Ha, beta {BETA} bohr^-2, r0^2 {S0} bohr^2")
print(f"Like pairs: AA {LIKE[0]} Ha, BB {LIKE[1]} Ha, gamma {GAMMA} bohr^-2")
print(f"Start: a = {a0} bohr, c = {c0} bohr, u = {u0}")
show("Start volume", volume0, 3, "bohr^3")
show("Start energy per cell", E0, 6, "Ha")
print("Operations found:", len(ops))
print(f"Finite-difference error, force: {force_error:.1e} Ha/bohr")
print(f"Finite-difference error, stress: {stress_error:.1e} Ha/bohr^3")
print(f"Largest error of transformation laws: {law_error:.1e} (atomic units)")
print("Directed pairs within 20 bohr:", len(i), " orbits:", len(size))
for k, name in enumerate(("A1", "A2", "B1", "B2")):
    show(f"Raw Cartesian force {name}", phi_raw[k] @ np.linalg.inv(A0), 6,
         "Ha/bohr")
for k, name in enumerate(("A1", "A2", "B1", "B2")):
    show(f"Symmetrized force {name}", phi_sym[k] @ np.linalg.inv(A0), 6,
         "Ha/bohr")
voigt = ([0, 1, 2, 1, 0, 0], [0, 1, 2, 2, 2, 1])
show("Raw stress xx yy zz yz xz xy", 1e3 * sigma_raw[voigt], 5,
     "1e-3 Ha/bohr^3")
show("Symmetrized stress, same order", 1e3 * sigma0[voigt], 5,
     "1e-3 Ha/bohr^3")
show("Symmetrized stress xx, zz", to_gpa * sigma0[[0, 2], [0, 2]], 3, "GPa")
show("Contravariant S11 S12 S33", 1e6 * S_sym[[0, 0, 2], [0, 1, 2]], 4,
     "1e-6 Ha/bohr^5")
show("Same with wrong (covariant) rule", 1e6 * S_wrong[[0, 0, 2], [0, 1, 2]],
     4, "1e-6 Ha/bohr^5")
print(f"Free: Wyckoff {U.shape[1]}, polar shifts {polar_space.shape[1]}, "
      f"cell {n_cell}")
show("Start gradient dE/da, dE/dc", grad_raw[:2], 6, "Ha/bohr")
show("Start gradient dE/du", grad_raw[2], 6, "Ha")
show("Relaxed a, c (3 parameters)", [a1, c1], 5, "bohr")
show("Relaxed a, c (3 parameters)", np.array([a1, c1]) * bohr * 1e10, 4,
     "angstrom")
show("Relaxed u", u1, 6, "(dimensionless)")
show("Relaxed c/a", c1 / a1, 5, "(dimensionless)")
show("Relaxed axial and basal bond",
     [u1 * c1, np.sqrt(a1**2 / 3 + c1**2 * (0.5 - u1)**2)], 5, "bohr")
show("Relaxed energy per cell", E1, 8, "Ha")
print(f"Largest residual force: {left_force:.1e} Ha/bohr")
print(f"Largest residual stress: {left_stress:.1e} Ha/bohr^3")
show("Relaxed a, c (18 coordinates)", [a_end, c_end], 5, "bohr")
show("Relaxed u (18 coordinates)", u_end, 6, "(dimensionless)")
show("Relaxed energy (18 coordinates)", large.fun, 8, "Ha")
print("Energy-gradient calls: 3 parameters", small.nfev,
      " 18 coordinates", large.nfev)
print("Hessian modes: zero", n_zero, " positive", n_positive)
show("Lowest nonzero Hessian eigenvalue", modes[modes > 1e-4][0], 5,
     "Ha/bohr^2 (metric strain times 10 bohr)")
print("u = 1/2: operations", len(ops_half), " free Wyckoff parameters",
      free_displacements(ops_half).shape[1])
print(f"u = 1/2: largest force {half_force:.1e} Ha/bohr")
show("u = 1/2: curvature along B displacement", curvature, 5, "Ha/bohr^2")
print(f"Added orbit: a = 10 bohr, c = 16 bohr, t = {t_d}, z = {z_d}")
print("Added orbit: free Wyckoff parameters", U_d.shape[1])
show("Added orbit: dE/dt, dE/dz from one atom", slope_rep, 6, "Ha")
show("Added orbit: dE/dt, dE/dz by differences", slope_num, 6, "Ha")
print(f"Relative change of exact force, right rule: {right:.1e}")
show("Relative change, W in place of W^-T", wrong_rule, 4, "(dimensionless)")
show("Relative change, permutation omitted", no_perm, 4, "(dimensionless)")
print("PASS")
```

It prints:

```
Unlike pairs: depth 0.1 Ha, beta 0.25 bohr^-2, r0^2 16.0 bohr^2
Like pairs: AA 0.1 Ha, BB 0.2 Ha, gamma 0.07 bohr^-2
Start: a = 6.8 bohr, c = 10.8 bohr, u = 0.385
Start volume: 432.486 bohr^3
Start energy per cell: -0.604206 Ha
Operations found: 12
Finite-difference error, force: 7.0e-13 Ha/bohr
Finite-difference error, stress: 4.4e-13 Ha/bohr^3
Largest error of transformation laws: 2.0e-14 (atomic units)
Directed pairs within 20 bohr: 1224  orbits: 144
Raw Cartesian force A1: -0.158041 -0.090074 0.102468 Ha/bohr
Raw Cartesian force A2: 0.158041 0.090074 -0.062369 Ha/bohr
Raw Cartesian force B1: -0.145354 -0.081559 -0.102468 Ha/bohr
Raw Cartesian force B2: 0.145354 0.081559 0.062369 Ha/bohr
Symmetrized force A1: 0.000000 0.000000 0.020050 Ha/bohr
Symmetrized force A2: 0.000000 0.000000 0.020050 Ha/bohr
Symmetrized force B1: 0.000000 0.000000 -0.020050 Ha/bohr
Symmetrized force B2: 0.000000 0.000000 -0.020050 Ha/bohr
Raw stress xx yy zz yz xz xy: 2.11683 -0.06791 1.18242 0.00000 0.00000 0.91445 1e-3 Ha/bohr^3
Symmetrized stress, same order: 1.02446 1.02446 1.18242 0.00000 0.00000 0.00000 1e-3 Ha/bohr^3
Symmetrized stress xx, zz: 30.141 34.788 GPa
Contravariant S11 S12 S33: 29.5404 14.7702 10.1374 1e-6 Ha/bohr^5
Same with wrong (covariant) rule: 58.6825 -29.3412 10.1374 1e-6 Ha/bohr^5
Free: Wyckoff 2, polar shifts 1, cell 2
Start gradient dE/da, dE/dc: 0.130313 0.047350 Ha/bohr
Start gradient dE/du: 0.433071 Ha
Relaxed a, c (3 parameters): 6.62075 10.75788 bohr
Relaxed a, c (3 parameters): 3.5036 5.6928 angstrom
Relaxed u: 0.376252 (dimensionless)
Relaxed c/a: 1.62487 (dimensionless)
Relaxed axial and basal bond: 4.04767 4.04768 bohr
Relaxed energy per cell: -0.61978380 Ha
Largest residual force: 2.6e-16 Ha/bohr
Largest residual stress: 2.7e-18 Ha/bohr^3
Relaxed a, c (18 coordinates): 6.62072 10.75788 bohr
Relaxed u (18 coordinates): 0.376252 (dimensionless)
Relaxed energy (18 coordinates): -0.61978380 Ha
Energy-gradient calls: 3 parameters 16  18 coordinates 59
Hessian modes: zero 3  positive 15
Lowest nonzero Hessian eigenvalue: 0.00299 Ha/bohr^2 (metric strain times 10 bohr)
u = 1/2: operations 24  free Wyckoff parameters 0
u = 1/2: largest force 6.8e-16 Ha/bohr
u = 1/2: curvature along B displacement: -0.54738 Ha/bohr^2
Added orbit: a = 10 bohr, c = 16 bohr, t = 0.15, z = 0.2
Added orbit: free Wyckoff parameters 4
Added orbit: dE/dt, dE/dz from one atom: -16.771529 -0.227543 Ha
Added orbit: dE/dt, dE/dz by differences: -16.771529 -0.227543 Ha
Relative change of exact force, right rule: 3.8e-16
Relative change, W in place of W^-T: 0.2637 (dimensionless)
Relative change, permutation omitted: 0.3955 (dimensionless)
PASS
```
